# Spin-orbit gap of flat and buckled silicene

**Result.** Take a nearest-neighbour $sp$ model of silicene with atomic coupling $\xi\,\mathbf L\cdot\mathbf S$ ($\hbar=1$, $\xi>0$). Let $D=\varepsilon_p-\varepsilon_s>0$, $V=|V_{sp\sigma}|$, $U=V_{pp\sigma}-V_{pp\pi}>0$ and $z_{sp}=\langle s|z|p_z\rangle>0$. $E\ge0$ is a normal field and $\varphi$ the angle between bonds and plane. To lowest order at K,

$$\lambda_I=\frac{D\xi^2}{18V^2},\qquad \lambda_R=\frac{eEz_{sp}\,\xi}{3V},\qquad \lambda_B=\frac{U^2D^2\varphi^2\,\xi}{9V^4}.$$

At half filling the gap at K is $2(\lambda_I+\lambda_B)$ without field, and $2(\lambda_I-\lambda_R)$ for a flat sheet with $\lambda_R<\lambda_I$.

**Question.** Starting from a flat sheet without field, how does this gap respond when one parameter changes?

**By reasoning**

- *$\xi$ doubled:* the electron leaves the $\pi$ orbital and returns by spin-orbit coupling, so the gap grows fourfold.
- *$V$ multiplied by 0.9:* the gap grows as $1/V^2$.
- *Field on:* it splits the lower pair of levels, whose upper member approaches the empty pair. The gap shrinks.
- *Buckling:* $\pi$ states acquire in-plane $p$ character, on which $L_zS_z$ acts at first order in $\xi$. The gap grows.

**By calculation.** The assumed model parameters are $\xi=$ 30 meV, $V=$ 2.5 eV, $D=$ 7 eV, $U=$ 3.5 eV and $z_{sp}=$ 0.1 nm.

| Change | Gap (meV) | Change of gap (meV) |
|---|---|---|
| none | 0.112 | 0 |
| $\xi$ doubled | 0.448 | 0.336 |
| $V$ times 0.9 | 0.138 | 0.0263 |
| $E=$ 0.1 V/nm | 0.0320 | −0.0800 |
| $\varphi=$ 0.05 rad | 0.368 | 0.256 |

## Proof

**Levels at K.** Set $\varepsilon_p=0$ and $p_\pm=(p_x\pm ip_y)/\sqrt2$. The A→B bonds at angles $2\pi j/3$ carry phases $e^{2\pi ij/3}$. In the flat sheet their sums leave the $p_z$ orbitals uncoupled at zero energy and couple three pairs: $(s_B,p_{+A})$ and $(s_A,p_{-B})$ with magnitude $v=(3/\sqrt2)\,V$, and $(p_{-A},p_{+B})$ with $3U/2$.

**Intrinsic term.** Spin-orbit coupling links $p_z{\uparrow}$ to $p_+{\downarrow}$ and $p_z{\downarrow}$ to $p_-{\uparrow}$, with magnitude $\xi/\sqrt2$. For A↑ and B↓ the intermediate pair has

$$h=\begin{pmatrix}-D&v\\v&0\end{pmatrix},\qquad (h^{-1})_{pp}=\frac{D}{v^2}.$$

The shift is $-(\xi^2/2)(h^{-1})_{pp}=-(D/9)(\xi/V)^2=-2\lambda_I$. For A↓ and B↑ the intermediate pair has zero diagonal energies, so the corresponding element of the inverse vanishes, and so does the shift. The gap is $2\lambda_I$.

**Field term.** The field couples $s$ to $p_z$ with magnitude $eEz_{sp}$. Two paths join A↑ to B↓, through $(p_{+A},s_B)$ and $(s_A,p_{-B})$. Their hopping elements have opposite signs, as do their spin-orbit elements, so the paths add:

$$2\,\frac{\xi}{\sqrt2}\,\frac{eEz_{sp}}{v}=2\lambda_R.$$

The lower levels become $-2\lambda_I\pm2\lambda_R$. A↓ and B↑ have no such path and stay at zero.

**Buckling term.** Tilted bonds couple $p_{zA}$ to $p_{-B}$ and $p_{zB}$ to $p_{+A}$, both with $w=3U\varphi/\sqrt2$ up to a common sign. The admixed $p_\mp$ amplitude has magnitude $a=wD/v^2=(\sqrt2/3)\,UD\varphi/V^2$. Then $\xi L_zS_z$ shifts A↑ and B↓ by $-\xi a^2/2=-\lambda_B$, and A↓ and B↑ by $+\lambda_B$, which adds $2\lambda_B$ to the gap. The A↑–B↓ paths linear in both $\xi$ and $\varphi$ cancel, because their hopping elements are equal and their spin-orbit elements opposite. ∎